# Artificial field and dipole correction for H/OH-terminated silicon slabs

## Definitions and conventions

A silicon slab repeats in the surface plane with cell area $A$. Its lower face carries hydrogen and its upper face hydroxyl. The $z$ axis is the outward normal of the hydroxyl face. The calculation also repeats the slab along $z$ with period $L=d+L_v$, where $d$ is the slab thickness and $L_v$ the vacuum thickness.

Let $\rho(z)$ be the charge density of ions and electrons together, averaged over the surface plane. The slab is neutral, and its normal dipole per cell is

$$
M=A\int z\,\rho(z)\,dz .
$$

Neutrality makes $M$ independent of the origin. The integration window must contain one whole slab and begin and end in empty vacuum.

$V$ is the electrostatic potential and $E=-dV/dz$ the field. An electron has potential energy $-eV$. The slab is insulating, and no charge passes between its faces or between periodic images.

## Why the two terminations matter

Replacing H by OH changes the charge distribution at one face. The Si–O and O–H bonds contribute dipoles whose normal components depend on the hydroxyl geometry. In general they do not cancel the contribution of the hydrogen face, so $M\ne0$. A particular hydroxyl tilt can nevertheless make $M$ vanish.

Small fragments show both points. Take two bonded silicon atoms oriented as in a Si(111) bilayer, with their other bonds capped by hydrogen. Restricted Hartree–Fock calculations in the 6-31G* basis, at fixed model geometries, give these dipoles along the surface normal:

- H at both ends: zero, as inversion symmetry requires;
- OH at the upper end, Si–O–H angle 117°: $-0.086$ D;
- the same with an angle of 127°: $+0.195$ D.

Here the O–H bond points away from the Si–Si bond (anti). In these calculations, ten degrees of bending reverses the sign. The dipole at 117° is close to zero, and even its sign is uncertain: the PBE density functional in the def2-SVPD basis gives $+0.04$ D. The chemical label "OH" therefore does not fix the dipole; the geometry is needed too. The fragments lack the neighbours of a dense surface layer, and Hartree–Fock leaves out electron correlation, so these values indicate scale and sensitivity only.

## Why the effect reaches across the vacuum

Outside the slab the potential obeys Laplace's equation. A component with in-plane wave vector $\mathbf G$ satisfies $V_G''=G^2V_G$, so it decays away from each face as $e^{-Gs}$, where $s$ is the distance from that face. The component with $G=0$ satisfies $V''=0$ and can be a straight line of any slope. In a sufficiently wide vacuum the planar average alone survives.

Consider first an isolated slab with no applied field. Poisson's equation is $V''=-\rho/\varepsilon_0$. Since the field vanishes far below the slab, one integration gives

$$
V'(z)=-\frac{Q(z)}{\varepsilon_0},\qquad
Q(z)=\int_{-\infty}^{z}\rho(z')\,dz' .
$$

Neutrality makes $Q$ vanish above the slab as well, so both vacuum regions are flat. Their potential difference follows from a second integration, done by parts:

$$
\Delta V=-\frac1{\varepsilon_0}\int Q\,dz
=-\frac1{\varepsilon_0}\left([zQ]-\int z\rho\,dz\right)
=\frac{M}{\varepsilon_0A}.
$$

The boundary term is zero because $Q=0$ on both sides. For positive $M$ the potential is higher above the hydroxyl face, and the vacuum level of an electron is lower there by $e\Delta V$. This step is physical: it is the difference between the work functions of the two faces.

A periodic calculation cannot contain this step, because it demands $V(z+L)=V(z)$. For the same charge density, the periodic and isolated potentials satisfy the same Poisson equation within one cell. They can differ only by a straight line:

$$
V_{\rm per}(z)=V_{\rm iso}(z)+bz+c .
$$

Across one cell $V_{\rm iso}$ rises by $M/(\varepsilon_0A)$, while $V_{\rm per}$ must return to its starting value. Hence $M/(\varepsilon_0A)+bL=0$, and the added field is

$$
E_{\rm art}=-b=\frac{M}{\varepsilon_0AL}.
$$

It points along the slab dipole. It is uniform as an applied field throughout the cell. The vacuum shows it directly, whereas inside the slab the electrons partly screen it.

## The slab responds and enlarges the field

The last formula contains the dipole of the slab as it sits in the periodic cell, not the dipole $M_0$ of the isolated slab. To leading order in the field,

$$
M=M_0+\alpha E,
$$

where $\alpha$ is the polarizability per cell. Substituting $M=\varepsilon_0ALE$ gives $(\varepsilon_0AL-\alpha)E=M_0$, or

$$
E=\frac{M_0}{\varepsilon_0AL-\alpha}.
$$

The artificial field enlarges the dipole that causes it.

For a uniform dielectric slab of relative permittivity $\varepsilon_r$, the internal field is $E/\varepsilon_r$. The induced polarization is $\varepsilon_0(\varepsilon_r-1)E/\varepsilon_r$, and multiplication by the volume $Ad$ gives

$$
\alpha=\varepsilon_0Ad\left(1-\frac1{\varepsilon_r}\right).
$$

With $\Delta V_0=M_0/(\varepsilon_0A)$ and $L=L_v+d$, the field becomes

$$
E=\frac{\Delta V_0}{L-d+d/\varepsilon_r}
=\frac{\Delta V_0}{L_v+d/\varepsilon_r}.
$$

This is a voltage balance. The step $\Delta V_0$ must be cancelled by a drop $EL_v$ in the vacuum and a drop $Ed/\varepsilon_r$ in the slab.

Two limits help. For $\varepsilon_r=1$ the slab is rigid and $E=\Delta V_0/L$. For very large $\varepsilon_r$ the slab screens its interior and $E$ tends to $\Delta V_0/L_v$. In that limit a thicker slab does not reduce the vacuum field; more vacuum does.

## The potential correction

The remedy is to add the missing straight line. Let $\zeta$ be the distance above a plane in the empty vacuum, with $0<\zeta<L$ and the slab inside this interval. Add

$$
V_{\rm dip}(\zeta)=\frac{M}{\varepsilon_0A}
\left(\frac{\zeta}{L}-\frac12\right).
$$

Its field is $-M/(\varepsilon_0AL)$, which cancels $E_{\rm art}$. The constant $-1/2$ gives the correction zero mean and has no effect on a neutral slab.

Periodic repetition makes $V_{\rm dip}$ a sawtooth. At the chosen plane it falls by $M/(\varepsilon_0A)$ in the upward direction. Such a jump is the potential of a dipole sheet of strength $-M$. The correction thus places an opposing dipole in the vacuum, where no electrons feel the jump, and the total dipole of the cell becomes zero.

In the electronic Hamiltonian the added term is $-eV_{\rm dip}$. The dipole $M$ must be recalculated as the density changes. At self-consistency the slab feels no artificial field, so $M=M_0$, and both vacuum regions are flat with the true step between them.

Correcting the potential after an uncorrected calculation is not equivalent. That density is already polarized, and its dipole is

$$
M=\varepsilon_0ALE=M_0\,\frac{L}{L_v+d/\varepsilon_r}.
$$

Using it in $\Delta V=M/(\varepsilon_0A)$ overstates the step by the same factor.

## The energy and the forces

For a fixed density, the electrostatic energy per cell is half the integral of charge times potential. The artificial part of the potential is $-Mz/(\varepsilon_0AL)$ plus a constant, so

$$
U_{\rm per}-U_{\rm iso}
=\frac A2\int\rho(z)\left(-\frac{Mz}{\varepsilon_0AL}\right)dz
=-\frac{M^2}{2\varepsilon_0AL}.
$$

The constant drops out by neutrality. The energy correction is therefore

$$
U_{\rm dip}=+\frac{M^2}{2\varepsilon_0AL}.
$$

The factor $1/2$ belongs in the energy but not in the potential. If a small charge $\delta q$ is added at $z$, with compensating charge elsewhere, its contribution to the dipole is $\delta M=z\,\delta q$. The energy changes by $M\,\delta M/(\varepsilon_0AL)=\delta q\,Mz/(\varepsilon_0AL)$, which is $\delta q$ times the full correction potential, apart from a constant whose effect the compensating charge cancels.

The correction also acts on the ions. An ion of charge $q$ receives the additional force

$$
F_{\rm dip}=-\frac{qM}{\varepsilon_0AL}.
$$

Leaving this out makes the forces inconsistent with the corrected energy.

When the density is free to respond, polarizing the isolated slab from $M_0$ to $M$ costs $(M-M_0)^2/(2\alpha)$. Relative to the isolated slab, the uncorrected energy is

$$
W(M)=\frac{(M-M_0)^2}{2\alpha}-\frac{M^2}{2\varepsilon_0AL}.
$$

Setting $dW/dM=0$ gives $M-M_0=rM$, with $r=\alpha/(\varepsilon_0AL)$, hence $M=M_0/(1-r)$. This agrees with the feedback formula. Since $\alpha=r\varepsilon_0AL$, the first term equals $rM^2/(2\varepsilon_0AL)$, and

$$
W=-\frac{(1-r)M^2}{2\varepsilon_0AL}
=-\frac{M_0^2}{2(\varepsilon_0AL-\alpha)}
=-\frac{M_0E}{2}.
$$

The stationary point is a minimum if $r<1$, which the dielectric slab satisfies because $d(1-1/\varepsilon_r)<L$.

## A slab with quantum electrons

A small model shows the feedback without assuming a dielectric constant. It is not a model of silicon. Eight electrons per cell move along $z$ in their own Hartree potential and that of smeared ion planes. Three planes of charge $+2e$ and one of $+1.8e$ are spaced by 0.30 nm; a further $+0.2e$ lies 0.10 nm outside the last plane. All ion planes are Gaussians of standard width 0.05 nm, and the cell area is that of the silicon example below. Each of the four main planes also has an attractive Gaussian well, 10 eV deep and 0.06 nm in standard width. Exchange, correlation and lateral motion are omitted.

Solved numerically with open boundaries, the slab has a step of 1.044 V. Small applied fields of either sign give $\alpha/(\varepsilon_0A)=0.730$ nm. The periodic solutions can then be compared with $E=\Delta V_0/[L-\alpha/(\varepsilon_0A)]$:

| $L$ (nm) | Periodic solution (V/nm) | Formula (V/nm) |
|---|---:|---:|
| 2.6 | 0.5581 | 0.5582 |
| 3.2 | 0.4226 | 0.4226 |
| 4.4 | 0.2844 | 0.2844 |

At $L=3.2$ nm, freezing the isolated density gives a field of 0.326 V/nm. Letting the electrons respond raises it to 0.423 V/nm. The uncorrected energy is 1.556 meV per cell below that of the isolated slab. With the self-consistent sawtooth, the difference falls to about $5\times10^{-6}$ meV.

## How large the error is for a silicon slab

Take a Si(111) $1\times1$ slab with lattice constant 0.543 nm, for which $A=0.1277\ {\rm nm^2}$. The other parameters are round: $M_0=0.30$ D per cell for the full surface array, $d=L_v=1.5$ nm and $\varepsilon_r=11.7$. Since 0.30 D is $1.0007\times10^{-30}$ C m,

$$
\Delta V_0=\frac{1.0007\times10^{-30}}
{(8.854\times10^{-12})(0.1277\times10^{-18})}\ {\rm V}
=0.885\ {\rm V}.
$$

A rigid slab would feel $0.885/3.0=0.295$ V/nm. With dielectric response,

$$
E=\frac{0.885}{1.5+1.5/11.7}\ {\rm V/nm}
=0.544\ {\rm V/nm}=5.44\ {\rm MV/cm}.
$$

The vacuum takes 0.816 V of the drop and the slab 0.070 V. The dipole of the uncorrected slab would imply a step of $0.544\times3.0=1.63$ V, almost twice the true value.

The energy error looks much milder. With $M_0=0.00625\ e\,{\rm nm}$, the uncorrected energy is too low by $M_0E/2=1.70$ meV per cell. A small energy error is thus no evidence that the vacuum levels are sound.

Extra vacuum is a slow remedy. With the slab held fixed, 3, 6 and 12 nm of vacuum leave fields of 2.83, 1.45 and 0.73 MV/cm. Reaching 0.1 MV/cm takes about 88 nm.

## The model beside real surfaces

Hydrogen-terminated Si(111) is a familiar product of wet etching in fluoride solutions. A complete, uniformly oriented hydroxyl layer is an idealization: real wet-treated surfaces can have mixed termination and oxide. The artificial field belongs to the periodic calculation and is not present at a wafer. The adopted 0.30 D exceeds both fragment values in magnitude and should be read as a scale. The result is sensitive to the hydroxyl geometry, as the fragments show. If the array had the fragment dipoles instead, with the same dielectric response, the field would be about $-1.6$ MV/cm at 117° and $+3.5$ MV/cm at 127°.

Other omissions matter less for these parameters:

- Lowering $\varepsilon_r$ to 8, to represent weaker screening in a thin slab, reduces the field by 3.5%.
- The thickness of an atomic slab is not sharply defined. At fixed $L=3.0$ nm, changing $d$ by 0.1 nm changes the field by 5 to 6%.
- The slowest lateral component decays by a factor of $7\times10^{-7}$ between a face and mid-vacuum.
- For a rough 4.5 eV barrier, the tunnelling factor $e^{-2\kappa L_v}$ is about $7\times10^{-15}$, where $\kappa$ is the decay constant of the wave function. The potential drop tilts the barrier. If 4.5 eV is its height at the hydrogen face, the factor rises to about $3\times10^{-14}$; if at the hydroxyl face, it falls to about $2\times10^{-15}$. It is negligible either way.
- A rough intrinsic density of $10^{10}\ {\rm cm^{-3}}$ at 300 K supplies $1.5\times10^3$ carriers per cm². Screening the vacuum field would take $3\times10^{12}$.

The internal field, 0.46 MV/cm, exceeds a rough bulk breakdown field of 0.3 MV/cm. Yet the drop across the slab is only about 6% of a rough 1.1 eV gap. A carrier crossing the slab cannot gain enough energy from this field to create an electron–hole pair, so the bulk breakdown criterion does not carry over.

## What to do in a calculation

1. Plot the planar-averaged potential. A constant slope in the empty vacuum of a neutral slab with no applied field signals the artificial field.
2. Put the sawtooth jump where the electron density is negligible, and compute $M$ over a window that starts at that plane.
3. Update $M$ during self-consistency, and include the energy and ionic-force terms.
4. Confirm that the potential is flat on both sides, then read each work function from the vacuum level of its own face.

If the two faces need not differ, a slab with equivalent terminations related by inversion or by a mirror plane parallel to the surface has $M=0$ and needs no correction. That choice removes the H/OH step as well, so it answers a different question.

The correction does not repair a charged slab: $M$ then depends on the origin, and a net charge produces a field of its own. It also fails if electron density reaches the jump, or if liquid fills the gap and leaves no empty plane. Filled states must lie below both vacuum levels, otherwise electrons can leave the slab. Finally, if the internal voltage closes the gap between filled and empty states, surface states included, charge moves between the faces and the linear response used for the estimates no longer holds. The sawtooth removes the artificial part of that voltage, but not a charge transfer that the isolated slab would itself undergo.
